# A strain-interpolated Wannier Hamiltonian with consistent gauge and energy zero: a numerical check

```python
"""Strain-interpolated Wannier Hamiltonian of a two-orbital honeycomb sheet.

Result under test: with orbitals that follow the atoms, agree in order, sign and
home cell, and with energies counted from the vacuum level, the matrices H(R; s)
of a few strained cells interpolate to a strain s that was left out of the fit.
Symbols: s strain along x; -NU*s strain along y; R integer cell label;
k fractional wave vector; H(k) = sum_R exp(2 pi i k.R) H(R).
The sheet consists of Gaussian wells -U exp(-r^2 / 2 w^2), periodic also in z
with a box height. Only states even in z are kept (odd ones decouple).
Units: nm, eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve, eigh
from scipy.optimize import minimize
from scipy.sparse.linalg import LinearOperator, eigsh

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
A_LAT, WIDTH, NU = 0.32, 0.055, 0.25
DEPTH = np.array([66.0, 63.0])
ECUT, ECUT_LOW, ECUT_SCAN = 280.0, 200.0, 120.0
H_STD, H_ALT = 0.90, 1.00
LAT0 = A_LAT * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
REC0 = 2 * np.pi * np.linalg.inv(LAT0).T
FRAC = np.array([[1 / 3, 1 / 3], [2 / 3, 2 / 3]])
GMAX, NZ, NK = 5, 15, 7
K_POINT = np.array([1 / 3, -1 / 3])
_g = np.arange(-GMAX, GMAX + 1)
GALL = np.array([(i, j) for i in _g for j in _g])
_m = np.arange(-(NK // 2), NK // 2 + 1)
RVEC = np.array([(i, j) for i in _m for j in _m])
KGRID = RVEC / NK
PHASE = np.exp(2j * np.pi * KGRID @ RVEC.T)              # [k, R]
ZERO = len(RVEC) // 2                                    # index of R = 0
basis_cache = {}


def basis(k, ecut=ECUT):
    """Integer plane-wave labels near k; the same labels serve every strain."""
    key = (ecut,) + tuple(np.round(k, 12))
    if key not in basis_cache:
        e_xy = HB * np.sum(((k + GALL) @ REC0)**2, axis=1)
        e_z = HB * (2 * np.pi * np.arange(NZ) / H_ALT)**2
        ig, n = np.nonzero(e_xy[:, None] + e_z[None, :] < ecut)
        g = GALL[ig]
        d = g[:, None, :] - g[None, :, :] + 2 * GMAX
        basis_cache[key] = (g, n, d[..., 0] * (4 * GMAX + 1) + d[..., 1])
    return basis_cache[key]


def make_cell(exx, eyy, height, shift=0.0):
    """Potential tables; the mean potential is removed as in periodic codes."""
    lat = LAT0 @ np.diag([1 + exx, 1 + eyy])
    rec = 2 * np.pi * np.linalg.inv(lat).T
    area = abs(np.linalg.det(lat))
    tau = FRAC @ lat
    tau[1, 1] -= shift
    r = np.arange(-2 * GMAX, 2 * GMAX + 1)
    g = np.stack(np.meshgrid(r, r, indexing="ij"), axis=-1) @ rec
    gauss = np.exp(-0.5 * WIDTH**2 * np.sum(g**2, axis=-1))
    vxy = sum(-u * 2 * np.pi * WIDTH**2 / area * gauss * np.exp(-1j * g @ t)
              for u, t in zip(DEPTH, tau))
    qz = 2 * np.pi * np.arange(NZ) / height
    norm = np.where(np.arange(NZ) == 0, 1.0, np.sqrt(2))

    def gz(q):
        return np.sqrt(2 * np.pi) * WIDTH * np.exp(-0.5 * (q * WIDTH)**2)

    zmat = np.outer(norm, norm) / (2 * height) * (
        gz(qz[:, None] - qz[None, :]) + gz(qz[:, None] + qz[None, :]))
    v0 = vxy[2 * GMAX, 2 * GMAX].real
    n = np.arange(1, 80)      # planar average midway between periodic sheets
    vac = np.sum(2 * v0 / height * gz(2 * np.pi * n / height) * np.cos(np.pi * n))
    return dict(lat=lat, rec=rec, tau=tau, vxy=vxy.ravel(), qz=qz, norm=norm,
                zmat=zmat, mean=v0 * gz(0.0) / height, vac=vac)


def hamiltonian(cell, k, center, ecut):
    g, n, flat = basis(k if center is None else center, ecut)
    q2 = np.sum(((k + g) @ cell["rec"])**2, axis=1) + cell["qz"][n]**2
    h = np.take(cell["vxy"], flat) * cell["zmat"][np.ix_(n, n)]
    h[np.diag_indices(len(n))] += HB * q2 - cell["mean"]
    return h, q2


def solve(cell, k, center=None):
    """Two lowest states, on the energy zero of the periodic run.

    Lanczos on the inverse of H - shift; the Cholesky factorization succeeds
    only if the shift lies below the whole spectrum.
    """
    h, q2 = hamiltonian(cell, k, center, ECUT)
    size, shift = len(q2), cell["vac"] - 40.0
    h[np.diag_indices(size)] -= shift
    factor = cho_factor(h, lower=True, overwrite_a=True, check_finite=False)
    inverse = LinearOperator(
        (size, size), dtype=complex,
        matvec=lambda x: cho_solve(factor, x.ravel(), check_finite=False))
    start = np.random.default_rng(1).normal(size=size) / (1 + HB * q2 / 20)
    mu, vec = eigsh(inverse, k=2, which="LM", ncv=20, tol=1e-12,
                    v0=start.astype(complex))
    order = np.argsort(-mu.real)
    return shift + 1 / mu.real[order], np.linalg.qr(vec[:, order])[0]


def solve_dense(cell, k, ecut):
    """Three lowest energies in a smaller basis."""
    h = hamiltonian(cell, k, None, ecut)[0]
    return eigh(h, subset_by_index=[0, 2], eigvals_only=True, check_finite=False)


def project(cell, k, mix=None):
    """Projected, symmetrically orthonormalized orbitals and their H(k)."""
    e, states = solve(cell, k)
    g, n, _ = basis(k)
    q = (k + g) @ cell["rec"]
    env = cell["norm"][n] * np.exp(
        -0.5 * WIDTH**2 * (np.sum(q**2, axis=1) + cell["qz"][n]**2))
    trial = env[:, None] * np.exp(-1j * q @ cell["tau"].T)
    trial /= np.linalg.norm(trial, axis=0)
    hband = np.diag(e).astype(complex)
    if mix is not None:
        states, hband = states @ mix, mix.conj().T @ hband @ mix
    x, sing, yh = np.linalg.svd(states.conj().T @ trial)
    u = x @ yh
    hk = u.conj().T @ hband @ u - cell["vac"] * np.eye(2)
    return states @ u, hk, sing.min()


def wannierize(cell):
    """Orbitals and H(k) on the grid; time reversal supplies the -k half."""
    count = len(KGRID)
    coef, hk, smin = [None] * count, np.zeros((count, 2, 2), complex), 1.0
    for i in range(ZERO, count):
        c, h, s = project(cell, KGRID[i])
        coef[i], hk[i], smin = c, h, min(smin, s)
        if i != ZERO:
            coef[count - 1 - i], hk[count - 1 - i] = c.conj(), h.conj()
    return dict(coef=coef, hk=hk, smin=smin)


def to_r(hk):
    return np.einsum("kr,kij->rij", PHASE.conj(), hk) / len(KGRID)


def match_gauge(ref, w):
    """Undo order, sign and home-cell differences against the reference cell."""
    overlap = np.array([a.conj().T @ b for a, b in zip(ref["coef"], w["coef"])])
    s_r = to_r(overlap)
    fix = np.zeros((len(KGRID), 2, 2), complex)
    peaks, columns = [], []
    for i in range(2):
        r, j = np.unravel_index(np.argmax(abs(s_r[:, i, :])), (len(RVEC), 2))
        fix[:, j, i] = np.sign(s_r[r, i, j].real) * PHASE[:, r].conj()
        peaks.append(abs(s_r[r, i, j]))
        columns.append(j)
    assert sorted(columns) == [0, 1]
    return np.conj(fix.transpose(0, 2, 1)) @ w["hk"] @ fix, min(peaks)


def bands(hr, k):
    k = np.atleast_2d(k)
    h = np.einsum("kr,rij->kij", np.exp(2j * np.pi * k @ RVEC.T), hr)
    return np.linalg.eigvalsh(h)


def lagrange(nodes, s):
    return np.array([np.prod([(s - b) / (a - b) for b in nodes if b != a])
                     for a in nodes])


def interpolate(table, nodes, s):
    return sum(c * table[a] for c, a in zip(lagrange(nodes, s), nodes))


fine = np.array([(i, j) for i in range(48) for j in range(48)]) / 48


def edges(hr):
    """Valence top, conduction bottom and its k, in the valley that starts at K."""
    opts = dict(xatol=1e-8, fatol=1e-12,
                initial_simplex=K_POINT + 0.01 * np.array([[0, 0], [1, 0], [0, 1]]))
    c = minimize(lambda k: bands(hr, k)[0, 1], K_POINT, method="Nelder-Mead",
                 options=opts)
    v = minimize(lambda k: -bands(hr, k)[0, 0], K_POINT, method="Nelder-Mead",
                 options=opts)
    e = bands(hr, fine)
    assert e[:, 1].min() > c.fun - 1e-6 and e[:, 0].max() < -v.fun + 1e-6
    return -v.fun, c.fun, c.x


# ---- energy reference: same sheet in two boxes, at two cutoffs
flat_std, flat_tall = make_cell(0, 0, H_STD), make_cell(0, 0, H_ALT)
vac_step = flat_std["vac"] - flat_tall["vac"]
box_diff = solve(flat_std, K_POINT)[0] - solve(flat_tall, K_POINT)[0]
low_diff = (solve_dense(flat_std, K_POINT, ECUT_LOW)
            - solve_dense(flat_tall, K_POINT, ECUT_LOW))[:2]
raw_box = np.max(abs(box_diff))
aligned_box = np.max(abs(box_diff - vac_step))
aligned_low = np.max(abs(low_diff - vac_step))
assert raw_box > 0.2
assert aligned_box < 2e-3
assert aligned_box < 0.5 * aligned_low      # the mismatch is a cutoff error

# ---- fitting cells
nodes = [-0.04, -0.02, 0.0, 0.02, 0.04]
cells = {s: make_cell(s, -NU * s, H_STD) for s in nodes}
scan = np.array([[solve_dense(cells[s], k, ECUT_SCAN) for k in KGRID[ZERO:]]
                 for s in (-0.04, 0.0, 0.04)])
split = np.min(scan[:, :, 2].min(axis=1) - scan[:, :, 1].max(axis=1))
assert split > 1.0
wan = {s: wannierize(cells[s]) for s in nodes}
smin = min(w["smin"] for w in wan.values())
assert smin > 0.5
hr, peak = {}, 1.0
for s in nodes:
    hk, p = match_gauge(wan[0.0], wan[s])
    hr[s], peak = to_r(hk), min(peak, p)
assert peak > 0.8

# ---- gauge: eigenvector mixing is irrelevant, time reversal holds
k_test = np.array([0.17, 0.08])
rng = np.random.default_rng(4)
mix = np.linalg.qr(rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))[0]
h_plain = project(cells[0.02], k_test)[1]
assert np.allclose(h_plain, project(cells[0.02], k_test, mix)[1], atol=1e-8)
assert np.allclose(h_plain.conj(), project(cells[0.02], -k_test)[1], atol=1e-8)

# ---- validation by direct diagonalization at strains outside the fit
s_out = 0.03
held = make_cell(s_out, -NU * s_out, H_STD)
k_list = np.vstack([[0, 0], K_POINT, [0.5, 0], rng.uniform(-0.5, 0.5, (9, 2))])
direct_error = {}
for s in (s_out, -s_out):
    cell = held if s == s_out else make_cell(s, -NU * s, H_STD)
    direct = np.array([solve(cell, k)[0] - cell["vac"] for k in k_list])
    direct_error[s] = np.max(abs(direct - bands(interpolate(hr, nodes, s), k_list)))
    assert direct_error[s] < 3e-3
    if s == s_out:
        change = np.max(abs(direct - bands(hr[0.0], k_list)))
assert change > 10 * direct_error[s_out]

# ---- interpolation remainder and band bound
w_held = wannierize(held)
h_held = to_r(match_gauge(wan[0.0], w_held)[0])
h_pred = interpolate(hr, nodes, s_out)
three = [-0.04, 0.0, 0.04]
rest3 = h_held - interpolate(hr, three, s_out)
spare = 0.02
divided = (hr[spare] - interpolate(hr, three, spare)) / np.prod(
    [spare - a for a in three])
estimate = divided * np.prod([s_out - a for a in three])
est_dev = np.linalg.norm(rest3 - estimate) / np.linalg.norm(rest3)
err3, err5 = np.max(abs(rest3)), np.max(abs(h_held - h_pred))
assert est_dev < 0.25 and err5 < 0.5 * err3
e_true = bands(h_held, fine)
band_dev = np.max(abs(e_true - bands(h_pred, fine)))
bound = sum(np.linalg.norm(d, 2) for d in h_held - h_pred)
assert band_dev <= bound + 1e-10

# ---- one fitting cell from a taller box, with and without the common zero
tall = make_cell(-0.02, 0.02 * NU, H_ALT)
mixed = dict(hr)
mixed[-0.02] = to_r(match_gauge(wan[0.0], wannierize(tall))[0])
raw = {s: mixed[s].copy() for s in nodes}
for s in nodes:
    raw[s][ZERO] += (tall if s == -0.02 else cells[s])["vac"] * np.eye(2)
e_mixed = bands(interpolate(mixed, nodes, s_out), fine)
e_raw = bands(interpolate(raw, nodes, s_out), fine) - held["vac"]
mixed_error = np.max(abs(e_mixed - e_true))
zero_error = np.max(abs(e_raw - e_true))
assert mixed_error < 2e-3 and zero_error > 0.03
assert np.ptp(e_raw - e_mixed) < 1e-9       # rigid shift, gap untouched

# ---- scramble one cell: order, sign and home cell; then repair it
scr = np.zeros((len(KGRID), 2, 2), complex)
scr[:, 1, 0] = -1.0
scr[:, 0, 1] = np.exp(2j * np.pi * KGRID[:, 0])
bad = dict(coef=[c @ m for c, m in zip(wan[0.02]["coef"], scr)],
           hk=np.conj(scr.transpose(0, 2, 1)) @ wan[0.02]["hk"] @ scr)
assert np.allclose(np.linalg.eigvalsh(bad["hk"]),
                   np.linalg.eigvalsh(wan[0.02]["hk"]), atol=1e-9)
broken = dict(hr)
broken[0.02] = to_r(bad["hk"])
gauge_error = np.max(abs(bands(interpolate(broken, nodes, s_out), fine) - e_true))
assert gauge_error > 0.1
assert np.allclose(to_r(match_gauge(wan[0.0], bad)[0]), hr[0.02], atol=1e-9)

# ---- band edges, valley position and masses
v0, c0, kc0 = edges(hr[0.0])
vp, cp, kcp = edges(h_pred)
vh, ch, kch = edges(h_held)
assert max(abs(vp - vh), abs(cp - ch)) < 1e-3
drift = (kcp - K_POINT) @ held["rec"]
drift_held = (kch - K_POINT) @ held["rec"]
assert np.linalg.norm(drift - drift_held) < 0.02
step = 0.3


def mass(energy, k, axis, lat):
    dk = step * np.eye(2)[axis] @ lat.T / (2 * np.pi)
    return 2 * HB * step**2 / (energy(k + dk) + energy(k - dk) - 2 * energy(k))


def e_direct(k):
    return solve(held, k, center=kcp)[0][1] - held["vac"]


m_pred = [mass(lambda k: bands(h_pred, k)[0, 1], kcp, a, held["lat"]) for a in (0, 1)]
m_dir = [mass(e_direct, kcp, a, held["lat"]) for a in (0, 1)]
m_zero = [mass(lambda k: bands(hr[0.0], k)[0, 1], kc0, a, LAT0) for a in (0, 1)]
assert np.allclose(m_pred, m_dir, rtol=0.05)
assert abs(e_direct(kcp) - cp) < 3e-3

# ---- size of neglected effects
bond = A_LAT / np.sqrt(3)
shift = 0.5 * bond * s_out * (1 + NU) / 2
relaxed = edges(to_r(wannierize(make_cell(s_out, -NU * s_out, H_STD, shift))["hk"]))
clamped = edges(to_r(wannierize(make_cell(s_out, 0.0, H_STD))["hk"]))
gap = cp - vp
kt = const.k * 300 / const.e
density = 0.1                                             # nm^-2 = 1e13 cm^-2
m_dos = np.sqrt(m_pred[0] * m_pred[1])
fermi = 4 * np.pi * HB * density / (4 * m_dos)            # spin 2, valley 2
field, half = 0.05, gap / 2                               # V/nm, eV
hv = np.sqrt(2 * HB * half / m_pred[0])
action = 2 * quad(lambda x: np.sqrt(max(half**2 - (field * x)**2, 0)) / hv,
                  -half / field, half / field)[0]
assert abs(action / (np.pi * half**2 / (hv * field)) - 1) < 1e-4
soc = 0.15                                                # rough input, eV


def r_index(a, b):
    return int(np.flatnonzero((RVEC == [a, b]).all(axis=1))[0])


print(f"Lattice constant {A_LAT} nm, well width {WIDTH} nm, Poisson ratio {NU}")
print(f"Well depths A, B: {DEPTH[0]}, {DEPTH[1]} eV; trial width {WIDTH} nm")
print(f"Cutoff {ECUT} eV; k grid {NK} x {NK}; plane waves at Gamma "
      f"{len(basis(np.zeros(2))[1])}")
print("Fitting strains (%):", [round(100 * s, 1) for s in nodes])
print(f"Box height {H_STD} nm; tall box for reference tests {H_ALT} nm")
print(f"Gap to third even band (scan at {ECUT_SCAN:.0f} eV cutoff): {split:.1f} eV")
print(f"Smallest projection singular value: {smin:.4f}")
print(f"Smallest pulled-back orbital overlap: {peak:.4f}")
for s in nodes:
    print(f"Vacuum level of run at {100*s:+.0f}%: {cells[s]['vac']:.4f} eV")
print(f"Vacuum level of run at -2%, tall box: {tall['vac']:.4f} eV")
print(f"Two boxes, same sheet, raw difference: {raw_box:.4f} eV")
print(f"Two boxes, after alignment: {1e3*aligned_box:.4f} meV")
print(f"Same at {ECUT_LOW:.0f} eV cutoff: {1e3*aligned_low:.4f} meV")
for label, h in (("0%", hr[0.0]), ("3% interpolated", h_pred), ("3% direct", h_held)):
    print(f"{label}: on-site A, B {h[ZERO,0,0].real:.5f}, {h[ZERO,1,1].real:.5f} eV")
    print(f"{label}: hopping tilted, vertical {h[ZERO,0,1].real:.5f}, "
          f"{h[r_index(0,-1),0,1].real:.5f} eV")
print("Lagrange weights at 3%:", np.round(lagrange(nodes, s_out), 5))
print(f"Largest band change from 0% to 3%, 12 k points: {1e3*change:.2f} meV")
print(f"Band error against direct solution at +3%: {1e3*direct_error[s_out]:.4f} meV")
print(f"Band error against direct solution at -3%: {1e3*direct_error[-s_out]:.4f} meV")
print(f"Largest H(R) error, 3 cells: {1e3*err3:.5f} meV; 5 cells: {1e3*err5:.5f} meV")
print(f"Relative miss of the 3-cell remainder estimate: {est_dev:.4f}")
print(f"Band error on fine grid {1e3*band_dev:.5f} meV; bound {1e3*bound:.5f} meV")
print(f"Band error, -2% cell from tall box, aligned: {1e3*mixed_error:.4f} meV")
print(f"Same without common energy zero: {1e3*zero_error:.2f} meV")
print(f"Band error with one scrambled cell: {gauge_error:.3f} eV")
print(f"0%: valence top {v0:.4f}, conduction bottom {c0:.4f}, gap {c0-v0:.4f} eV")
print(f"3% interpolated: top {vp:.4f}, bottom {cp:.4f}, gap {gap:.4f} eV")
print(f"3% direct Wannier: top {vh:.4f}, bottom {ch:.4f}, gap {ch-vh:.4f} eV")
print(f"Valley drift from K at 3%, x, y: {drift[0]:.4f}, {drift[1]:.4f} nm^-1")
print(f"Same, from held-out cell: {drift_held[0]:.4f}, {drift_held[1]:.4f} nm^-1")
print(f"Electron mass at 0%, x, y: {m_zero[0]:.4f}, {m_zero[1]:.4f} m_e")
print(f"Electron mass at 3%, interpolated: {m_pred[0]:.4f}, {m_pred[1]:.4f} m_e")
print(f"Electron mass at 3%, direct: {m_dir[0]:.4f}, {m_dir[1]:.4f} m_e")
print(f"Mass finite-difference step: {step} nm^-1")
print(f"Neglected sublattice shift (half of equal-bond value): {1e3*shift:.3f} pm")
print(f"  moves top, bottom by {1e3*(relaxed[0]-vh):.2f}, {1e3*(relaxed[1]-ch):.2f} meV")
print(f"No transverse contraction: top, bottom move {1e3*(clamped[0]-vh):.2f}, "
      f"{1e3*(clamped[1]-ch):.2f} meV")
print(f"Rough spin-orbit splitting (input) {soc} eV; share of gap {soc/gap:.3f}")
print(f"kT at 300 K {1e3*kt:.2f} meV; Fermi energy at 1e13 cm^-2 {1e3*fermi:.2f} meV")
print(f"Nonparabolicity scale, (Fermi energy + kT)/gap: {(fermi+kt)/gap:.4f}")
print(f"Tunnelling exponent at {field*10:.1f} MV/cm: {action:.1f}")
print("PASS")
```

Running it gives:

```
Lattice constant 0.32 nm, well width 0.055 nm, Poisson ratio 0.25
Well depths A, B: 66.0, 63.0 eV; trial width 0.055 nm
Cutoff 280.0 eV; k grid 7 x 7; plane waves at Gamma 518
Fitting strains (%): [-4.0, -2.0, 0.0, 2.0, 4.0]
Box height 0.9 nm; tall box for reference tests 1.0 nm
Gap to third even band (scan at 120 eV cutoff): 7.7 eV
Smallest projection singular value: 0.8945
Smallest pulled-back orbital overlap: 0.9995
Vacuum level of run at -4%: 4.3680 eV
Vacuum level of run at -2%: 4.3001 eV
Vacuum level of run at +0%: 4.2352 eV
Vacuum level of run at +2%: 4.1730 eV
Vacuum level of run at +4%: 4.1134 eV
Vacuum level of run at -2%, tall box: 3.8701 eV
Two boxes, same sheet, raw difference: 0.4232 eV
Two boxes, after alignment: 0.3629 meV
Same at 200 eV cutoff: 4.1991 meV
0%: on-site A, B -19.95916, -18.60203 eV
0%: hopping tilted, vertical -1.51056, -1.51056 eV
3% interpolated: on-site A, B -19.78904, -18.42091 eV
3% interpolated: hopping tilted, vertical -1.37295, -1.60117 eV
3% direct: on-site A, B -19.78904, -18.42091 eV
3% direct: hopping tilted, vertical -1.37295, -1.60117 eV
Lagrange weights at 3%: [-0.03906  0.21875 -0.54688  1.09375  0.27344]
Largest band change from 0% to 3%, 12 k points: 404.62 meV
Band error against direct solution at +3%: 1.2506 meV
Band error against direct solution at -3%: 2.2311 meV
Largest H(R) error, 3 cells: 0.26116 meV; 5 cells: 0.00017 meV
Relative miss of the 3-cell remainder estimate: 0.0113
Band error on fine grid 0.00091 meV; bound 0.00133 meV
Band error, -2% cell from tall box, aligned: 0.1312 meV
Same without common energy zero: 94.02 meV
Band error with one scrambled cell: 1.028 eV
0%: valence top -20.2673, conduction bottom -18.9429, gap 1.3244 eV
3% interpolated: top -20.0768, bottom -18.7403, gap 1.3365 eV
3% direct Wannier: top -20.0768, bottom -18.7403, gap 1.3365 eV
Valley drift from K at 3%, x, y: -0.6474, 0.0001 nm^-1
Same, from held-out cell: -0.6474, 0.0001 nm^-1
Electron mass at 0%, x, y: 0.3236, 0.3232 m_e
Electron mass at 3%, interpolated: 0.4304, 0.2845 m_e
Electron mass at 3%, direct: 0.4303, 0.2848 m_e
Mass finite-difference step: 0.3 nm^-1
Neglected sublattice shift (half of equal-bond value): 1.732 pm
  moves top, bottom by 10.34, 11.01 meV
No transverse contraction: top, bottom move 65.60, 69.92 meV
Rough spin-orbit splitting (input) 0.15 eV; share of gap 0.112
kT at 300 K 25.85 meV; Fermi energy at 1e13 cm^-2 34.20 meV
Nonparabolicity scale, (Fermi energy + kT)/gap: 0.0449
Tunnelling exponent at 0.5 MV/cm: 81.6
PASS
```
